# Thickness error of a quarter-wave layer stopped at a reflectance turning point: a program that tests the result

```python
"""
Result under test: a quarter-wave layer stopped after its reflectance has
reversed by dR at the turning point is too thick by
    delta = d_q * (2/pi) * sqrt(dR * T_s / (T_q * |T_s - T_q|)),
where d_q = wavelength/(4 n), T = 1 - R, and the labels s and q mean before
the layer and at the turning point. Normal incidence, ambient index 1.
Lengths are in nm. Time factor exp(+i w t): an absorbing index is n - i k.
The reference side solves the field boundary conditions numerically.
"""
import numpy as np
from scipy.optimize import brentq, curve_fit

WAVE = 550.0
N_HIGH, N_LOW, N_GLASS = 2.35, 1.46, 1.52
D_REFL = 1.0e-3


def reflectance(indices, thicknesses, wave=WAVE):
    """Continuity of E and its derivative at each interface, as equations."""
    count = len(indices) - 1
    lengths = [0.0] + list(thicknesses)
    m = np.zeros((2 * count, 2 * count + 2), dtype=complex)
    for j in range(count):
        left, right = indices[j], indices[j + 1]
        p = np.exp(-2j * np.pi * left * lengths[j] / wave)
        m[2 * j, 2 * j:2 * j + 4] = [p, 1 / p, -1, -1]
        m[2 * j + 1, 2 * j:2 * j + 4] = [left * p, -left / p, -right, right]
    amplitudes = np.linalg.solve(m[:, 1:-1], -m[:, 0])
    return abs(amplitudes[0]) ** 2


def turning_point(signal, low, high, step=0.01):
    return brentq(lambda x: signal(x + step) - signal(x - step), low, high,
                  xtol=1e-10)


def overshoot(signal, d_turn, change):
    """Extra thickness at which the signal has reversed by the given change."""
    top = signal(d_turn)
    stop = brentq(lambda d: abs(signal(d) - top) - change, d_turn,
                  2 * d_turn, xtol=1e-11)
    return stop - d_turn


def refl_of_admittance(y):
    return ((1 - y) / (1 + y)) ** 2


def law_fraction(r_start, r_turn, change):
    t_s, t_q = 1 - r_start, 1 - r_turn
    return 2 / np.pi * np.sqrt(change * t_s / (t_q * abs(t_s - t_q)))


def exact_fraction(r_start, r_turn, change):
    t_s, t_q = 1 - r_start, 1 - r_turn
    signed = change if r_turn > r_start else -change
    sin2 = change * t_s / ((t_q + signed) * abs(t_s - t_q))
    return 2 / np.pi * np.arcsin(np.sqrt(sin2))


# Single titania layer on glass
def film(d):
    return reflectance([1.0, N_HIGH, N_GLASS], [d])


d_q = WAVE / (4 * N_HIGH)
r_s = refl_of_admittance(N_GLASS)
r_q = refl_of_admittance(N_HIGH ** 2 / N_GLASS)
t_s, t_q = 1 - r_s, 1 - r_q
d_turn = turning_point(film, 0.7 * d_q, 1.3 * d_q)
assert abs(d_turn - d_q) < 1e-6
assert abs(film(0.0) - r_s) < 1e-12 and abs(film(d_q) - r_q) < 1e-12
a_coef = (1 + N_GLASS) ** 2 / (4 * N_GLASS)
b_coef = (N_HIGH + N_GLASS / N_HIGH) ** 2 / (4 * N_GLASS)
for d in (7.0, 23.0, 41.0, 80.0):
    phi = 2 * np.pi * N_HIGH * d / WAVE
    inverse_t = a_coef * np.cos(phi) ** 2 + b_coef * np.sin(phi) ** 2
    assert abs(1 - 1 / inverse_t - film(d)) < 1e-12

curvature = 2 * (2 * np.pi * N_HIGH / WAVE) ** 2 * t_q * abs(t_s - t_q) / t_s
h = 0.1
curv_num = abs(film(d_q + h) - 2 * film(d_q) + film(d_q - h)) / h ** 2
assert abs(curv_num / curvature - 1) < 1e-4

delta = d_q * law_fraction(r_s, r_q, D_REFL)
delta_num = overshoot(film, d_q, D_REFL)
assert abs(delta / delta_num - 1) < 5e-3
assert abs(d_q * exact_fraction(r_s, r_q, D_REFL) / delta_num - 1) < 1e-6
changes = np.logspace(-6, -3, 7)
errors = np.array([overshoot(film, d_q, c) for c in changes])
exponent = np.polyfit(np.log(changes), np.log(errors), 1)[0]
assert abs(exponent - 0.5) < 1e-3
delta_quarter = overshoot(film, d_q, D_REFL / 4)

# Shift of the reflectance peak of the finished layer, without dispersion
peak = turning_point(
    lambda w: reflectance([1.0, N_HIGH, N_GLASS], [d_q + delta], w), 500, 650)
assert abs(peak - 4 * N_HIGH * (d_q + delta)) < 1e-4

# Stopping on the flank, at half the quarter-wave thickness
d_flank = d_q / 2
t_flank = 2 / (a_coef + b_coef)
slope = 2 * np.pi * N_HIGH / WAVE * (b_coef - a_coef) * t_flank ** 2
flank_error = D_REFL / slope
flank_num = brentq(lambda d: film(d) - film(d_flank) - D_REFL,
                   d_flank, d_q) - d_flank
assert abs(flank_error / flank_num - 1) < 0.02

# Fit of readings taken before the turning point; steady growth rate
clock_d = np.arange(0.0, 51.0)
clean = np.array([film(d) for d in clock_d])
rng = np.random.default_rng(12)


def trace(d, a, b, kappa):
    return 1 - 1 / (a - b * np.cos(kappa * d))


def fitted_rms(noise, trials=400):
    found = []
    for _ in range(trials):
        data = clean + noise * rng.standard_normal(clock_d.size)
        best, _cov = curve_fit(trace, clock_d, data, p0=[1.3, 0.25, 0.05])
        found.append(np.pi / best[2] - d_q)
    return np.sqrt(np.mean(np.square(found)))


noise = D_REFL / 3
rms_full, rms_quarter = fitted_rms(noise), fitted_rms(noise / 4)
# statistical error of this ratio is about 5 percent for 400 trials
assert abs(rms_full / rms_quarter - 4) < 0.8
assert rms_full < delta / 3

# Silica directly on glass: weak contrast
d_low = WAVE / (4 * N_LOW)
r_low = refl_of_admittance(N_LOW ** 2 / N_GLASS)
low_law = law_fraction(r_s, r_low, D_REFL)
low_num = overshoot(lambda d: reflectance([1.0, N_LOW, N_GLASS], [d]),
                    d_low, D_REFL) / d_low
assert abs(exact_fraction(r_s, r_low, D_REFL) / low_num - 1) < 1e-6

# Mirror of alternating layers; all layers below are exact quarter waves
rows = []
below_n, below_d, y = [N_GLASS], [], N_GLASS
for layer in range(1, 10):
    n = N_HIGH if layer % 2 else N_LOW
    quarter = WAVE / (4 * n)
    start, y = refl_of_admittance(y), n ** 2 / y
    turn = refl_of_admittance(y)

    def growing(d):
        return reflectance([1.0, n] + below_n, [d] + below_d)

    assert abs(growing(0.0) - start) < 1e-10
    assert abs(growing(quarter) - turn) < 1e-10
    solved = overshoot(growing, quarter, D_REFL) / quarter
    assert abs(exact_fraction(start, turn, D_REFL) / solved - 1) < 1e-6
    rows.append((layer, start, turn, law_fraction(start, turn, D_REFL),
                 solved))
    below_n, below_d = [n] + below_n, [quarter] + below_d

# Second turning point displaced by the overshoot of the first layer
phi = 2 * np.pi * N_HIGH * (d_q + delta) / WAVE
y_first = (N_HIGH * (N_GLASS * np.cos(phi) + 1j * N_HIGH * np.sin(phi))
           / (N_HIGH * np.cos(phi) + 1j * N_GLASS * np.sin(phi)))
rho = (N_LOW - y_first) / (N_LOW + y_first)
second_shift = d_low * np.angle(-rho) / np.pi
second_num = turning_point(
    lambda d: reflectance([1.0, N_LOW, N_HIGH, N_GLASS], [d, d_q + delta]),
    0.7 * d_low, 1.3 * d_low) - d_low
assert abs(second_shift - second_num) < 1e-4


# Neglected effects, sized for the titania layer
def with_back(d):
    front = film(d)
    inner = reflectance([N_GLASS, N_HIGH, 1.0], [d])
    echoes = sum((inner * r_s) ** k for k in range(30))
    return front + (1 - front) ** 2 * r_s * echoes


back_factor = (1 - r_q * r_s) / (1 - r_s)
back_num = overshoot(with_back, d_q, D_REFL)
assert abs(back_num / delta_num / back_factor - 1) < 2e-3

K_ABS = 1.0e-3
absorb_shift = turning_point(
    lambda d: reflectance([1.0, N_HIGH - 1j * K_ABS, N_GLASS], [d]),
    0.7 * d_q, 1.3 * d_q) - d_q

BAND = 10.0
nodes, weights = np.polynomial.legendre.leggauss(8)


def band_signal(d):
    return sum(w / 2 * reflectance([1.0, N_HIGH, N_GLASS], [d],
                                   WAVE + x * BAND / 2)
               for x, w in zip(nodes, weights))


band_shift = turning_point(band_signal, 0.7 * d_q, 1.3 * d_q) - d_q

RATE, DRIFT_PER_MIN, DELAY, INDEX_RISE = 0.3, 0.005, 0.3, 0.02
drift_per_nm = DRIFT_PER_MIN / (60 * RATE)
drift_shift = drift_per_nm * r_q / curvature
drift_num = turning_point(
    lambda d: film(d) * (1 + drift_per_nm * (d - d_q)),
    0.7 * d_q, 1.3 * d_q) - d_q
assert abs(drift_shift / drift_num - 1) < 0.02
delay_error = RATE * DELAY
index_error = d_q * INDEX_RISE / N_HIGH

print(f"monitor wavelength: {WAVE:.0f} nm")
print(f"indices titania, silica, glass: {N_HIGH}, {N_LOW}, {N_GLASS}")
print(f"smallest detectable reflectance change: {D_REFL:.4f}")
print("TITANIA ON GLASS")
print(f"quarter-wave thickness: {d_q:.2f} nm")
print(f"coefficients A, B: {a_coef:.4f}, {b_coef:.4f}")
print(f"reflectance before layer: {r_s:.4f}")
print(f"reflectance at turning point: {r_q:.4f}")
print(f"curvature |R''|: {curvature:.3e} per nm^2")
print(f"thickness error, square-root law: {delta:.3f} nm")
print(f"thickness error, numerical stop: {delta_num:.3f} nm")
print(f"relative thickness error, law: {100 * delta / d_q:.2f} %")
print(f"fitted exponent of error against change: {exponent:.5f}")
print(f"error for a 4 times smaller change: {delta_quarter:.3f} nm")
print(f"reflectance peak of stopped layer: {peak:.1f} nm")
print(f"shift of that peak: {peak - WAVE:.1f} nm")
print("OTHER WAYS TO STOP")
print(f"flank thickness: {d_flank:.2f} nm")
print(f"flank slope: {slope:.3e} per nm")
print(f"flank error, linear law: {flank_error:.3f} nm")
print(f"noise rms in fit: {noise:.2e}; readings: {clock_d.size}")
print(f"last reading used in fit at: {clock_d[-1]:.0f} nm")
print(f"rms error of fitted turning point: {rms_full:.4f} nm")
print(f"same with 4 times less noise: {rms_quarter:.4f} nm")
print("SILICA ON GLASS")
print(f"quarter-wave thickness: {d_low:.2f} nm")
print(f"reflectance at turning point: {r_low:.4f}")
print(f"relative error, law: {100 * low_law:.2f} %")
print(f"relative error, numerical: {100 * low_num:.2f} %")
print("MIRROR: layer, R before, R turning, law %, numerical %")
for layer, start, turn, law, solved in rows:
    print(f"{layer}  {start:.4f}  {turn:.4f}  {100 * law:.2f}  "
          f"{100 * solved:.2f}")
print(f"layer 2 turning-point shift from layer 1 error: "
      f"{second_shift:.2f} nm")
print("NEGLECTED EFFECTS, TITANIA ON GLASS")
print(f"back reflection multiplies error by: {back_factor:.4f}")
print(f"absorption k = {K_ABS}: turning shift {absorb_shift:.4f} nm")
print(f"bandwidth {BAND:.0f} nm: turning shift {band_shift:.4f} nm")
print(f"growth rate: {RATE} nm/s")
print(f"lamp drift {100 * DRIFT_PER_MIN:.1f} %/min: "
      f"turning shift {drift_shift:.3f} nm")
print(f"shutter delay {DELAY} s: extra thickness {delay_error:.3f} nm")
print(f"index rise {INDEX_RISE}: equivalent thickness {index_error:.3f} nm")
print("finished without a failed check")
```

Running it gives:

```
monitor wavelength: 550 nm
indices titania, silica, glass: 2.35, 1.46, 1.52
smallest detectable reflectance change: 0.0010
TITANIA ON GLASS
quarter-wave thickness: 58.51 nm
coefficients A, B: 1.0445, 1.4771
reflectance before layer: 0.0426
reflectance at turning point: 0.3230
curvature |R''|: 2.858e-04 per nm^2
thickness error, square-root law: 2.645 nm
thickness error, numerical stop: 2.646 nm
relative thickness error, law: 4.52 %
fitted exponent of error against change: 0.50001
error for a 4 times smaller change: 1.323 nm
reflectance peak of stopped layer: 574.9 nm
shift of that peak: 24.9 nm
OTHER WAYS TO STOP
flank thickness: 29.26 nm
flank slope: 7.307e-03 per nm
flank error, linear law: 0.137 nm
noise rms in fit: 3.33e-04; readings: 51
last reading used in fit at: 50 nm
rms error of fitted turning point: 0.0703 nm
same with 4 times less noise: 0.0171 nm
SILICA ON GLASS
quarter-wave thickness: 94.18 nm
reflectance at turning point: 0.0281
relative error, law: 16.58 %
relative error, numerical: 16.78 %
MIRROR: layer, R before, R turning, law %, numerical %
1  0.0426  0.3230  4.52  4.52
2  0.3230  0.0679  3.40  3.40
3  0.0679  0.6528  4.31  4.31
4  0.6528  0.3978  3.03  3.03
5  0.3978  0.8486  5.98  5.97
6  0.8486  0.7043  3.79  3.80
7  0.7043  0.9386  9.13  9.09
8  0.9386  0.8737  5.51  5.54
9  0.8737  0.9759  14.41  14.24
layer 2 turning-point shift from layer 1 error: -1.84 nm
NEGLECTED EFFECTS, TITANIA ON GLASS
back reflection multiplies error by: 1.0301
absorption k = 0.001: turning shift -0.0154 nm
bandwidth 10 nm: turning shift -0.0032 nm
growth rate: 0.3 nm/s
lamp drift 0.5 %/min: turning shift 0.314 nm
shutter delay 0.3 s: extra thickness 0.090 nm
index rise 0.02: equivalent thickness 0.498 nm
finished without a failed check
```
